# The TDDFT Dyson equation and the test-charge and test-electron dielectric functions: a numerical check

```python
"""
Result under test: chi = chi0 + chi0 (v + f_xc) chi, and the two inverse
dielectric matrices
    test charge:   1 + v chi           (electrostatic potential only)
    test electron: 1 + (v + f_xc) chi  (whole Kohn-Sham potential).
chi  : density response of two interacting electrons (singlet) on a chain
chi0 : response of the Kohn-Sham system with the same ground-state density
v    : electron-electron interaction matrix
f_xc : derivative of the exchange-correlation potential by the density
Potentials are electron potential energies. Hartree atomic units are used.
Additive constants in f_xc are fixed by giving its potential zero site mean.
"""
import numpy as np
from scipy.linalg import null_space
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
M = 6
HOPPING = 1.0
SOFTENING_SQUARED = 0.5
x = np.arange(M) - (M - 1) / 2
one = np.eye(M)
kinetic = 2 * HOPPING * one - HOPPING * (np.eye(M, k=1) + np.eye(M, k=-1))
v = 1 / np.sqrt((x[:, None] - x[None, :])**2 + SOFTENING_SQUARED)
V_ext = 0.1 * x**2 + 0.1 * x
neutral = null_space(np.ones((1, M)))   # basis of zero-sum site vectors


def solve_interacting(potential, interaction):
    h = kinetic + np.diag(potential)
    H = np.kron(h, one) + np.kron(one, h) + np.diag(interaction.ravel())
    return np.linalg.eigh(H)


def exact_density(potential, interaction):
    psi = solve_interacting(potential, interaction)[1][:, 0].reshape(M, M)
    return 2 * np.sum(psi**2, axis=1)


def ks_potential(density):
    """Potential whose lowest orbital is sqrt(n/2), at orbital energy zero."""
    phi = np.sqrt(density / 2)
    return -(kinetic @ phi) / phi


def response(energies, transition, z):
    return (transition * (2 * energies / (z**2 - energies**2))) @ transition.T


def static_xc_kernel(potential, interaction):
    """Differentiate V_xc[n], inverting the interacting map n -> V_ext."""
    n_ref = exact_density(potential, interaction)
    step = 1e-3
    jac = np.column_stack([
        neutral.T @ (exact_density(potential + step * b, interaction)
                     - exact_density(potential - step * b, interaction))
        / (2 * step) for b in neutral.T])

    def v_xc(density):
        pot = potential.copy()
        for _ in range(10):
            miss = neutral.T @ (exact_density(pot, interaction) - density)
            pot = pot - neutral @ np.linalg.solve(jac, miss)
        miss = exact_density(pot, interaction) - density
        assert np.max(np.abs(miss)) < 1e-12
        return ks_potential(density) - pot - interaction @ density

    dn = 2e-5
    columns = [neutral.T @ (v_xc(n_ref + dn * b) - v_xc(n_ref - dn * b))
               / (2 * dn) for b in neutral.T]
    return neutral @ np.column_stack(columns) @ neutral.T


def max_abs(a):
    return np.max(np.abs(a))


# Interacting ground state and its exact response
E, states = solve_interacting(V_ext, v)
psi0 = states[:, 0].reshape(M, M)
n0 = exact_density(V_ext, v)
rho = []
for k in range(1, M * M):
    product = psi0 * states[:, k].reshape(M, M)
    rho.append(product.sum(axis=1) + product.sum(axis=0))
rho = np.array(rho).T
gaps = E[1:] - E[0]
visible = np.linalg.norm(rho, axis=0) > 1e-8
chi = response(gaps, rho, 0.0)

# Kohn-Sham response
V_s = ks_potential(n0)
eps_ks, orbitals = np.linalg.eigh(kinetic + np.diag(V_s))
phi0 = orbitals[:, 0]
assert max_abs(2 * phi0**2 - n0) < 1e-10
d = eps_ks[1:] - eps_ks[0]
rho_ks = np.sqrt(2) * phi0[:, None] * orbitals[:, 1:]
chi0 = response(d, rho_ks, 0.0)

# Static Dyson equation with a kernel from functional differentiation
f_raw = static_xc_kernel(V_ext, v)
assert max_abs(f_raw - f_raw.T) < 1e-5
f = (f_raw + f_raw.T) / 2
K = v + f
chi_dyson = np.linalg.solve(one - chi0 @ K, chi0)
dyson_error = max_abs(chi_dyson - chi)
assert dyson_error < 1e-5
chi_rpa = np.linalg.solve(one - chi0 @ v, chi0)
assert max_abs(chi_rpa - chi) > 100 * dyson_error

# Dielectric matrices built from chi0 and the kernel
P = np.linalg.solve(one - chi0 @ f, chi0)
eps_tc = one - v @ P
eps_te = one - K @ chi0
inv_tc = np.linalg.inv(eps_tc)
inv_te = np.linalg.inv(eps_te)
assert max_abs(inv_tc - (one + v @ chi)) < 1e-5
assert max_abs(inv_te - (one + K @ chi)) < 1e-5
eps_tc_exact = np.linalg.inv(one + v @ chi)
assert max_abs(eps_te - eps_tc_exact @ (one - f @ chi0)) < 1e-4

# Small test charge at site a: potentials from perturbed exact ground states
a, b = 1, 4
q = 1e-4
n_plus = exact_density(V_ext + q * v[:, a], v)
n_minus = exact_density(V_ext - q * v[:, a], v)
dn_dq = (n_plus - n_minus) / (2 * q)
direct_tc = v[:, a] + v @ dn_dq
dVs_dq = (ks_potential(n_plus) - ks_potential(n_minus)) / (2 * q)
dVxc_dq = dVs_dq - direct_tc
direct_te = direct_tc + dVxc_dq - dVxc_dq.mean()
felt_tc = inv_tc @ v[:, a]
felt_te = inv_te @ v[:, a]
assert max_abs(felt_tc - direct_tc) < 1e-5
assert max_abs(felt_te - direct_te) < 1e-5
assert max_abs(felt_te - felt_tc) > 1e-3

# Interaction energy of two test charges, from four total energies
W_tc = inv_tc @ v
W_te = inv_te @ v
s = 1e-3


def energy(qa, qb):
    return solve_interacting(V_ext + qa * v[:, a] + qb * v[:, b], v)[0][0]


mixed = (energy(s, s) - energy(s, -s) - energy(-s, s)
         + energy(-s, -s)) / (4 * s**2)
W_energy = v[a, b] + mixed
assert abs(W_energy - W_tc[a, b]) < 1e-5
assert max_abs(W_tc - W_tc.T) < 1e-5
W_te_neutral = neutral.T @ W_te @ neutral   # free of additive constants
asymmetry = max_abs(W_te_neutral - W_te_neutral.T)
assert asymmetry > 1e-4

# Weak interaction: exchange alone remains and the kernel tends to -v/2,
# up to additive constants, which the projection on zero-sum vectors removes
weak = 1e-3
f_weak = static_xc_kernel(V_ext, weak * v) / weak
v_neutral = neutral @ neutral.T @ v @ neutral @ neutral.T
weak_error = max_abs(f_weak + v_neutral / 2)
assert weak_error < 0.02
f_corr = max_abs(f + v_neutral / 2)


# Poles of the Dyson equation with a frequency-independent kernel
def squared_poles(kernel):
    root = np.sqrt(d)
    coupling = rho_ks.T @ kernel @ rho_ks
    return np.linalg.eigvalsh(np.diag(d**2)
                              + 2 * root[:, None] * coupling * root)


pole_rpa = np.sqrt(squared_poles(v)[0])
pole_ad = np.sqrt(squared_poles(K)[0])
pole_exact = gaps[visible][0]
P_square = squared_poles(f)[0]
chi0_pole = response(d, rho_ks, pole_ad)
P_pole = np.linalg.solve(one - chi0_pole @ f, chi0_pole)
for matrix in (one - K @ chi0_pole, one - v @ P_pole):
    assert np.linalg.svd(matrix, compute_uv=False)[-1] < 1e-8
assert abs(P_square - pole_ad**2) > 1e-3

# Dynamic Dyson equation against real-time Kohn-Sham propagation
z = 0.3 + 0.1j
chi0_z = response(d, rho_ks, z)
chi_z = np.linalg.solve(one - chi0_z @ K, chi0_z)
alpha_dyson = -x @ chi_z @ x
alpha_exact = -x @ response(gaps, rho, z) @ x
kick, dt, t_end = 1e-5, 0.02, 150.0
phi = np.exp(-1j * kick * x) * phi0
h0 = kinetic + np.diag(V_s)


def advance(orbital, density):
    w, u = np.linalg.eigh(h0 + np.diag(K @ (density - n0)))
    return u @ (np.exp(-1j * w * dt) * (u.T @ orbital))


transform = np.zeros(M, dtype=complex)
for step_number in range(1, int(round(t_end / dt)) + 1):
    n_now = 2 * np.abs(phi)**2
    trial = advance(phi, n_now)
    phi = advance(phi, (n_now + 2 * np.abs(trial)**2) / 2)
    change = 2 * np.abs(phi)**2 - n0
    transform += np.exp(1j * z * step_number * dt) * change * dt / kick
alpha_time = -x @ transform
dynamic_error = max_abs(transform - chi_z @ x) / max_abs(chi_z @ x)
assert dynamic_error < 1e-3


# Exact kernel at finite frequency, compared with its static limit
def exact_kernel(omega):
    c = neutral.T @ response(gaps, rho, omega) @ neutral
    c0 = neutral.T @ response(d, rho_ks, omega) @ neutral
    return np.linalg.inv(c0) - np.linalg.inv(c) - neutral.T @ v @ neutral


omega_test = min(pole_exact, d[0]) / 2
kernel_change = max_abs(exact_kernel(omega_test) - neutral.T @ f @ neutral)
assert kernel_change > 1e-4

print(f"Sites: {M}; electrons: 2; spacing: {x[1]-x[0]:.1f} bohr")
print(f"Hopping: {HOPPING:.2f} hartree")
print(f"Softening squared: {SOFTENING_SQUARED:.2f} bohr^2")
print(f"On-site interaction: {v[0,0]:.5f} hartree")
print("Site: position (bohr), V_ext (hartree), density (electrons)")
for i in range(M):
    print(f"  {i+1}: {x[i]:.1f}, {V_ext[i]:.4f}, {n0[i]:.5f}")
print(f"Largest Dyson error in chi: {dyson_error:.1e} electrons/hartree")
print(f"Largest RPA error in chi: {max_abs(chi_rpa-chi):.5f} electrons/hartree")
print(f"Test charge sits at site {a+1}; potentials per unit charge, hartree")
print("Site: bare, felt by test charge, felt by test electron")
for i in range(M):
    print(f"  {i+1}: {v[i,a]:.5f}, {felt_tc[i]:.5f}, {felt_te[i]:.5f}")
drops = [u[a] - u[b] for u in (v[:, a], felt_tc, felt_te)]
print(f"Potential difference, site {a+1} minus site {b+1}, hartree/charge:")
print(f"  bare {drops[0]:.5f}, charge {drops[1]:.5f}, electron {drops[2]:.5f}")
direct_drops = [u[a] - u[b] for u in (direct_tc, direct_te)]
print("Same from perturbed ground states, hartree/charge:")
print(f"  charge {direct_drops[0]:.5f}, electron {direct_drops[1]:.5f}")
fraction = (drops[0] - drops[2]) / (drops[0] - drops[1])
print(f"Electron/charge ratio of screening part: {fraction:.4f} (no unit)")
print(f"W_tc sites {a+1},{b+1}, formula: {W_tc[a,b]:.6f} hartree")
print(f"W_tc sites {a+1},{b+1}, total energies: {W_energy:.6f} hartree")
print(f"Largest asymmetry of W_te in basis 'neutral': {asymmetry:.5f} hartree")
print(f"Largest element of zero-sum part of f_xc + v/2: {f_corr:.5f} hartree")
print(f"Same at weak coupling {weak:g}, per coupling: {weak_error:.5f} hartree")
print("Lowest singlet excitation, hartree and eV:")
for label, value in (("Kohn-Sham", d[0]), ("RPA", pole_rpa),
                     ("adiabatic kernel", pole_ad), ("exact", pole_exact)):
    print(f"  {label}: {value:.5f} hartree = {value*HARTREE_EV:.3f} eV")
print(f"Lowest squared pole of P: {P_square:.5f} hartree^2")
print(f"Excitations: KS {len(d)}, exact visible {visible.sum()} (count)")
print(f"Complex frequency: {z.real:.2f} + {z.imag:.2f}i hartree")
print("Polarizability at this frequency, bohr^2/hartree:")
for label, value in (("adiabatic Dyson", alpha_dyson),
                     ("time propagation", alpha_time), ("exact", alpha_exact)):
    print(f"  {label}: {value.real:.5f} {value.imag:+.5f}i")
print(f"Relative time-propagation error: {dynamic_error:.1e} (no unit)")
print(f"Frequency for kernel comparison: {omega_test:.5f} hartree")
print(f"Largest kernel change from static in basis 'neutral': {kernel_change:.5f} hartree")
print("all good")
```

Printed output:

```
Sites: 6; electrons: 2; spacing: 1.0 bohr
Hopping: 1.00 hartree
Softening squared: 0.50 bohr^2
On-site interaction: 1.41421 hartree
Site: position (bohr), V_ext (hartree), density (electrons)
  1: -2.5, 0.3750, 0.14664
  2: -1.5, 0.0750, 0.45228
  3: -0.5, -0.0250, 0.57435
  4: 0.5, 0.0750, 0.50109
  5: 1.5, 0.3750, 0.26809
  6: 2.5, 0.8750, 0.05756
Largest Dyson error in chi: 2.3e-11 electrons/hartree
Largest RPA error in chi: 0.06642 electrons/hartree
Test charge sits at site 2; potentials per unit charge, hartree
Site: bare, felt by test charge, felt by test electron
  1: 0.81650, 0.52748, 0.65221
  2: 1.41421, 1.00734, 1.15412
  3: 0.81650, 0.69658, 0.72181
  4: 0.47140, 0.70995, 0.69324
  5: 0.32444, 0.68918, 0.53371
  6: 0.24618, 0.49506, 0.37050
Potential difference, site 2 minus site 5, hartree/charge:
  bare 1.08977, charge 0.31816, electron 0.62041
Same from perturbed ground states, hartree/charge:
  charge 0.31816, electron 0.62041
Electron/charge ratio of screening part: 0.6083 (no unit)
W_tc sites 2,5, formula: 0.689183 hartree
W_tc sites 2,5, total energies: 0.689183 hartree
Largest asymmetry of W_te in basis 'neutral': 0.07028 hartree
Largest element of zero-sum part of f_xc + v/2: 0.37109 hartree
Same at weak coupling 0.001, per coupling: 0.00080 hartree
Lowest singlet excitation, hartree and eV:
  Kohn-Sham: 0.57981 hartree = 15.777 eV
  RPA: 0.93073 hartree = 25.327 eV
  adiabatic kernel: 0.81771 hartree = 22.251 eV
  exact: 0.81167 hartree = 22.087 eV
Lowest squared pole of P: 0.14076 hartree^2
Excitations: KS 5, exact visible 20 (count)
Complex frequency: 0.30 + 0.10i hartree
Polarizability at this frequency, bohr^2/hartree:
  adiabatic Dyson: 5.93528 +0.60345i
  time propagation: 5.93523 +0.60346i
  exact: 5.94467 +0.61417i
Relative time-propagation error: 1.4e-05 (no unit)
Frequency for kernel comparison: 0.28990 hartree
Largest kernel change from static in basis 'neutral': 0.00833 hartree
all good
```
